# Mean release time of a body: a Poisson problem and its largest value

## Premises

**Lecturer.** Take a bounded, connected body with a smooth surface, volume $V$ and surface area $S$. It starts with the uniform concentration $c_0$ of a mobile species, and from $t=0$ its surroundings are held at a state whose equilibrium concentration in the solid is $c_e\neq c_0$. The diffusivity $D$ is a positive constant. Define

$$u=\frac{c-c_e}{c_0-c_e},\qquad \frac{\partial u}{\partial t}=D\nabla^2u,\qquad u(\mathbf x,0)=1 .$$

With $\partial_n$ the derivative along the outward normal, the surface obeys one of two conditions for $t>0$:

- absorbing: $u=0$;
- surface exchange with a constant coefficient $k>0$: $-D\,\partial_nu=k\,u$.

Angle brackets denote the average over the volume. The released fraction is $F(t)=1-\langle u\rangle$, and the quantity we want is

$$\tau=\int_0^\infty(1-F)\,dt .$$

**Student.** You call that a mean release time, but I see an area above a curve. And why should it be finite?

**Lecturer.** Finiteness first. Multiply the diffusion equation by $2u$ and integrate over the body by parts. With surface exchange,

$$\frac{d}{dt}\int u^2\,dV=-2\left(D\int|\nabla u|^2\,dV+k\oint u^2\,dA\right)\le-2\lambda\int u^2\,dV .$$

Here $\lambda$ is the lowest eigenvalue of $-D\nabla^2$ under the same surface condition, and the inequality is the Rayleigh–Ritz principle. For an absorbing surface the term in $k$ is absent.

**Student.** If $\lambda$ were zero, you would have no decay.

**Lecturer.** For a normalised eigenfunction $\varphi$, $\lambda$ equals $D\int|\nabla\varphi|^2dV+k\oint\varphi^2dA$. If that vanished, $\varphi$ would be constant and zero on the surface, hence zero everywhere, which contradicts its normalisation. For an absorbing surface, $\varphi=0$ on the surface is the condition itself, and the same conclusion follows. So $\lambda>0$, and the Cauchy–Schwarz inequality gives

$$1-F=\langle u\rangle\le\sqrt{\langle u^2\rangle}\le e^{-\lambda t}.$$

The maximum principle gives $u\ge0$, so $1-F\ge0$ and the integral converges.

Now the name. The release rate is $F'=-(D/V)\oint\partial_nu\,dA$. With exchange it equals $(k/V)\oint u\,dA\ge0$. With absorption, $u\ge0$ inside and $u=0$ on the surface make $\partial_nu\le0$, so again $F'\ge0$. Since $F$ rises from 0 to 1, $F'$ is a probability density for release times, and

$$\int_0^\infty tF'\,dt=\Big[-t(1-F)\Big]_0^\infty+\int_0^\infty(1-F)\,dt=\tau .$$

The bracket vanishes at infinity because of the exponential bound.

## Removing time from the problem

**Student.** To get $\tau$ I would solve for $u$ as a series, average it and integrate over time. Can you avoid the series?

**Lecturer.** Yes, with an auxiliary field $w(\mathbf x)$ that solves a steady problem:

$$D\nabla^2w=-1,$$

with $w=0$ on an absorbing surface, or $-D\,\partial_nw=kw$ with surface exchange. Its unit is time. For $t>0$, Green's identity gives

$$\frac{d}{dt}\int uw\,dV=D\int w\nabla^2u\,dV=D\int u\nabla^2w\,dV+D\oint\left(w\,\partial_nu-u\,\partial_nw\right)dA .$$

**Student.** You are about to drop the surface integral. Show me that you may.

**Lecturer.** If the surface absorbs, $u$ and $w$ both vanish there. If it exchanges, then

$$D(w\,\partial_nu-u\,\partial_nw)=-kwu+kuw=0 .$$

In both cases what remains is

$$\frac{d}{dt}\int uw\,dV=-\int u\,dV=-V(1-F).$$

Integrate over all times. As $t\to0$, $u\to1$ in the mean-square sense, so $\int uw\,dV\to\int w\,dV$. As $t\to\infty$, $\left|\int uw\,dV\right|\le\left(\int u^2dV\right)^{1/2}\left(\int w^2dV\right)^{1/2}\to0$. Therefore

$$\boxed{\;\tau=\langle w\rangle,\qquad D\nabla^2w=-1\;}$$

with the surface condition of the original problem.

## Slab, cylinder and sphere with absorbing surfaces

**Student.** A slab with two faces isn't a body with a smooth closed surface.

**Lecturer.** Take a plate of thickness $L$ with both faces exposed and its rim sealed, and a cylinder of radius $a$ with its side exposed and its ends sealed. Sealed parts carry no flux and the start is uniform, so the fields depend on $x$ alone in the plate and on $r$ alone in the cylinder. The argument above then applies on an interval and on a disc. In these two cases $S$ counts the exposed area.

**Slab**, $0\le x\le L$. Integrating $w''=-1/D$ twice with $w(0)=w(L)=0$ gives

$$w=\frac{x(L-x)}{2D},\qquad \tau=\frac{1}{2DL}\left(\frac{L^3}{2}-\frac{L^3}{3}\right)=\frac{L^2}{12D}.$$

**Cylinder.** From $(rw')'=-r/D$ we get $rw'=-r^2/2D$; the integration constant is zero because $w$ is smooth on the axis. With $w(a)=0$,

$$w=\frac{a^2-r^2}{4D},\qquad \tau=\frac{2}{a^2}\int_0^a w\,r\,dr=\frac{1}{2Da^2}\left(\frac{a^4}{2}-\frac{a^4}{4}\right)=\frac{a^2}{8D}.$$

**Sphere** of radius $a$. From $(r^2w')'=-r^2/D$ we get $r^2w'=-r^3/3D$, with a zero constant because $w$ is smooth at the centre. Hence

$$w=\frac{a^2-r^2}{6D},\qquad \tau=\frac{3}{a^3}\int_0^a w\,r^2\,dr=\frac{1}{2Da^3}\left(\frac{a^5}{3}-\frac{a^5}{5}\right)=\frac{a^2}{15D}.$$

## Adding surface exchange

**Student.** With a finite $k$, the surface concentration changes during the release. Surely the two resistances get tangled?

**Lecturer.** They do in $u(\mathbf x,t)$. For $\tau$, look at the steady field. Call the absorbing solution $w_0$ and its surface flux $j_0=-D\,\partial_nw_0$. The solutions above give $j_0=L/2$, $a/2$ and $a/3$ for slab, cylinder and sphere. Each is uniform over the exposed surface and equals $V/S$.

Try $w=w_0+b$ with a constant $b$. The Poisson equation still holds, and the exchange condition becomes $V/S=kb$. So $b=V/(kS)$, and averaging gives

$$\tau=\tau_0+\frac{V}{kS},$$

where $\tau_0$ is the absorbing result. Written out:

| Shape | $\tau$ |
|---|---|
| Slab, thickness $L$ | $L^2/12D+L/2k$ |
| Cylinder, radius $a$ | $a^2/8D+a/2k$ |
| Sphere, radius $a$ | $a^2/15D+a/3k$ |

**Student.** The term $V/(kS)$ contains nothing about the shape beyond $V$ and $S$. May I use it for any body?

**Lecturer.** As a lower bound on the added time. Let $w_k$ solve the exchange problem in an arbitrary body, and put $h=w_k-w_0$. Then $\nabla^2h=0$, and $h=w_k$ on the surface. The divergence theorem applied to $w_k$ gives

$$k\oint h\,dA=-D\oint\partial_nw_k\,dA=V .$$

Next, use $D\nabla^2w_0=-1$ and Green's identity for $h$ and $w_0$, with $w_0=0$ on the surface:

$$V(\tau_k-\tau_0)=\int h\,dV=-D\oint h\,\partial_nw_0\,dA .$$

Since $w_0=w_k-h$, the surface obeys $-D\,\partial_nw_0=kh+D\,\partial_nh$. Insert this, and use $\oint h\,\partial_nh\,dA=\int|\nabla h|^2dV$ for the harmonic $h$:

$$V(\tau_k-\tau_0)=k\oint h^2\,dA+D\int|\nabla h|^2\,dV\ \ge\ \frac{k}{S}\left(\oint h\,dA\right)^2=\frac{V^2}{kS}.$$

The inequality drops the gradient term and applies Cauchy–Schwarz on the surface. Thus $\tau_k\ge\tau_0+V/(kS)$. Equality forces $\nabla h=0$, so $h$ is constant and $j_0=kh$ is uniform. Conversely, a uniform $j_0$ gives equality by the construction with $b$. The simple sum therefore holds precisely when the absorbing problem has a uniform surface flux.

## The sphere is slowest at fixed volume

**Lecturer.** Return to an absorbing surface. Among all bodies of volume $V$ that satisfy our premises, the sphere has the largest $\tau$.

**Student.** Your own results give $a^2/8D$ for the cylinder and $a^2/15D$ for the sphere. The cylinder is slower!

**Lecturer.** At equal radius, and with sealed ends. The claim concerns equal volume and a surface that absorbs everywhere.

**Student.** Then prove it without assuming that the best shape is round.

**Lecturer.** Since $\nabla^2w<0$, $w$ has no minimum inside, so it is positive there. Let $M$ be its maximum, and let $\mu(s)$ be the volume of the region where $w>s$. Then $\mu(0)=V$, and $\mu$ decreases.

By Sard's theorem, for almost every $s$ between 0 and $M$ the gradient of $w$ vanishes nowhere on the level surface $w=s$. That surface is then smooth and bounds the region $w>s$. Let $P(s)$ be its area. Three facts hold.

1. The outward normal of the region is $-\nabla w/|\nabla w|$, so the divergence theorem gives
$$\int_{w=s}|\nabla w|\,dA=-\int_{w>s}\nabla^2w\,dV=\frac{\mu}{D}.$$
2. The shell between the levels $s$ and $s+ds$ has thickness $ds/|\nabla w|$, so
$$-\mu'(s)=\int_{w=s}\frac{dA}{|\nabla w|}.$$
3. The isoperimetric inequality in space states $P^3\ge36\pi\mu^2$.

Cauchy–Schwarz joins the first two, and the third bounds the left side from below:

$$(36\pi)^{2/3}\mu^{4/3}\le P^2\le\int_{w=s}|\nabla w|\,dA\int_{w=s}\frac{dA}{|\nabla w|}=-\frac{\mu\mu'}{D}.$$

Divide by $\mu^{4/3}$ and multiply by $2D/3$:

$$-\frac{d}{ds}\mu^{2/3}\ge\frac{2D}{3}(36\pi)^{2/3}=6D\left(\frac{4\pi}{3}\right)^{2/3}.$$

**Student.** That holds for almost every $s$. Could $\mu$ jump at the levels you left out?

**Lecturer.** A jump would be downward, which helps. For a decreasing function, the total drop is at least the integral of minus its derivative. Let $a$ be the radius of the sphere with the same volume, $V=4\pi a^3/3$. Integrating from 0 to $s$ gives

$$\mu(s)\le\frac{4\pi}{3}\left(a^2-6Ds\right)^{3/2}.$$

Since $\mu(s)>0$ for $s<M$, it also follows that $M\le a^2/6D$. Now write the integral of $w$ as a sum over its levels:

$$V\tau=\int w\,dV=\int_0^M\mu\,ds\le\frac{4\pi}{3}\int_0^{a^2/6D}\left(a^2-6Ds\right)^{3/2}ds=\frac{4\pi}{3}\,\frac{a^5}{15D}.$$

Division by $V$ yields

$$\boxed{\;\tau\le\frac{a^2}{15D}=\frac{1}{15D}\left(\frac{3V}{4\pi}\right)^{2/3}\;}$$

and the sphere attains this value, as computed earlier.

**Student.** I'd like to see it work on a body that isn't a sphere.

**Lecturer.** Take an ellipsoid with semi-axes $a_1,a_2,a_3$ and put $\Sigma=a_1^{-2}+a_2^{-2}+a_3^{-2}$. The field

$$w=\frac{1}{2D\Sigma}\left(1-\frac{x^2}{a_1^2}-\frac{y^2}{a_2^2}-\frac{z^2}{a_3^2}\right)$$

vanishes on the surface. Its Laplacian is $-2\Sigma/(2D\Sigma)=-1/D$, as required. Rescaling the axes maps the ellipsoid to a unit ball, where the average of the squared radius is $3/5$. The bracket therefore averages to $2/5$, and

$$\tau=\frac{1}{5D\Sigma}\le\frac{(a_1a_2a_3)^{2/3}}{15D},$$

because the arithmetic mean of the three $a_i^{-2}$ is at least their geometric mean. The right side is the value for the sphere of equal volume, whose radius is $(a_1a_2a_3)^{1/3}$.

## Oxygen relaxation of a perovskite bead

**Student.** Now give me a bead that is limited by its surface.

**Lecturer.** Consider a model perovskite sphere of radius 0.2 mm at constant temperature. A small downward step in oxygen pressure makes it release oxygen. We assume a chemical diffusivity $D$ of 10⁻⁵ cm²/s and a surface exchange coefficient $k$ of 10⁻⁴ cm/s, both constant over the step. The two parts of the mean release time are

$$\frac{a^2}{15D}\quad\text{and}\quad\frac{a}{3k},$$

which come to 2.67 s and 66.7 s. Their sum is $\tau$ = 69.3 s. The surface part is larger by the factor $5D/(ka)$ = 25.0, so this model bead is limited by its surface.

**Student.** Suppose I had ignored the surface and read a diffusivity from $\tau$ with $a^2/15D$.

**Lecturer.** You would have obtained

$$D_{\text{app}}=\frac{a^2}{15\tau}=\frac{D}{1+5D/(ka)},$$

which is 3.85 × 10⁻⁷ cm²/s here, below the assumed $D$ by a factor of 26.0.

**Student.** And if the surface were absorbing, could another bead of the same volume take longer than 2.67 s?

**Lecturer.** With the same $D$ and its whole surface absorbing, no: that time is the upper bound for this volume.